Growth exponent of free-molecular fractal agglomerates

Aggregates whose collision radius scales as the power 1/D of their solid volume coagulate in the free-molecular regime. The fractal dimension is written D for Df. We derive the degree h of the collision kernel and the exponent z of the self-similar growth law v̄ ∝ t^z for the mean solid volume, and evaluate the law for model titanium dioxide aggregates.

1. Premises and notation

P1. An aggregate consists of spherical primary units of radius a, volume v₁ = 4πa³/3 and density ρ. Its size is x = v/v₁, where v is its solid volume, and its mass is ρv₁x. The size is treated as a continuous positive variable.

P2. The collision radius is r = a x^(1/D), with the prefactor set to one. Two aggregates collide when their centres come within the sum of their collision radii. The state of sintering is represented by a and D, which are the same for all aggregates and constant in time.

P3. The regime is free-molecular. The aggregates are small compared with the mean free path of the gas, and they move in straight lines over distances large compared with the sum of their radii. Between collisions the gas gives them independent Maxwell velocity distributions at a constant temperature T. No forces act between them before contact, and there are no external forces.

P4. Every collision joins the two partners and conserves their solid volume. The population is dilute, spatially uniform and uncorrelated, so that collisions are binary. The gas volume is fixed, and there is no nucleation, condensation, break-up or loss to walls.

P5. The size distribution is self-similar from t = 0 on: it keeps its shape when sizes are measured in units of the mean size. The shape function is differentiable and falls off fast enough at small and large sizes for the integrals below to converge absolutely and for the boundary terms to vanish.

Let n(x,t) dx be the number of aggregates per gas volume with sizes between x and x + dx. Define

N = ∫ n dx,   N₁ = ∫ x n dx,   x̄ = N₁/N,   v̄ = v₁x̄.

N is the concentration of aggregates and N₁ that of primary units. The solid volume fraction is φ = N₁v₁. Integrals over sizes run from 0 to ∞ unless limits are shown, and k_B is the Boltzmann constant.

2. Admissible values of D

The solid must fit inside the sphere of radius r. This requires v₁x ≤ 4πr³/3, that is x ≤ x^(3/D), which for x > 1 means D ≤ 3.

A lower limit follows from the collision of one primary unit with an aggregate of x units. The single unit can touch the aggregate if its centre passes within 2a of the centre of one of those units. The target area is therefore at most x discs of area 4πa², while P2 assigns it the area πa²(x^(1/D) + 1)². Consistency requires

(x^(1/D) + 1)² ≤ 4x.

For D ≥ 2 and x ≥ 1 the left side is at most (√x + 1)², which is at most 4x, so the condition is met. For D < 2 the left side exceeds x^(2/D), which outgrows 4x at large x. Premise P2 is thus used in the range

2 ≤ D ≤ 3.   (1)

3. The collision kernel

Take two aggregates of sizes x and y, with masses m and m′. By P3 each Cartesian component of their velocities is a Gaussian variable of zero mean, with variance k_BT/m or k_BT/m′. The variances of independent variables add when the variables are subtracted. Each component of the relative velocity therefore has the variance k_BT/m_r, where

1/m_r = 1/m + 1/m′ = (1/x + 1/y)/(ρv₁).

The relative speed g has a Maxwell distribution with the reduced mass m_r, and its mean is

⟨g⟩ = ∫₀^∞ 4πg³ [m_r/(2πk_BT)]^(3/2) exp[−m_r g²/(2k_BT)] dg = [8k_BT/(πm_r)]^(1/2).   (2)

On straight paths the partners collide if the impact parameter is less than the sum of their radii. The cross-section is

σ = πa² (x^(1/D) + y^(1/D))².

It does not depend on g, so the mean volume swept per unit time, which is the kernel β, equals σ⟨g⟩. Inserting Eq. (2) and the reduced mass gives

β(x,y) = B κ(x,y),   (3)

κ(x,y) = (x^(1/D) + y^(1/D))² (1/x + 1/y)^(1/2),   (4)

B = πa² [8k_BT/(πρv₁)]^(1/2) = (6k_BTa/ρ)^(1/2).   (5)

The last form uses v₁ = 4πa³/3. The constant B has the dimension of volume per time, and κ is dimensionless, positive and symmetric.

4. Degree of the kernel

Multiply both sizes by a factor λ > 0. The first factor of Eq. (4), which comes from the cross-section, is multiplied by λ^(2/D). The second, which comes from the relative speed, is multiplied by λ^(−1/2). Hence

κ(λx,λy) = λ^h κ(x,y),   h = 2/D − 1/2.   (6)

The kernel is homogeneous of degree h. In the range (1), h runs from 1/6 at D = 3 to 1/2 at D = 2.

5. Population balance

Under P4 the distribution obeys the Smoluchowski equation

∂n(x,t)/∂t = ½ ∫₀^x β(y,x−y) n(y,t) n(x−y,t) dy − n(x,t) ∫ β(x,y) n(y,t) dy.   (7)

The first term counts the formation of size x from two smaller aggregates, and the factor ½ prevents each pair from being counted twice. The second counts the removal of size x by collision with any partner.

Multiply Eq. (7) by a weight f(x) and integrate over x. In the first term take x − y as a new variable. In the second use the symmetry of β to replace f(x) by ½[f(x) + f(y)]. The result is

d/dt ∫ f n dx = ½ ∫∫ [f(x+y) − f(x) − f(y)] β(x,y) n(x,t) n(y,t) dx dy.   (8)

For f = x the bracket vanishes, so N₁ and φ are constant. For f = 1 the bracket equals −1, so

dN/dt = −½ ∫∫ β(x,y) n(x,t) n(y,t) dx dy.   (9)

Because x̄ = N₁/N with N₁ fixed, the mean size grows as the number of aggregates falls.

6. Self-similar reduction

Put η = x/x̄(t). By P5 the fraction of aggregates in an interval dη is ψ(η) dη, with a function ψ that does not depend on time. Then n dx = Nψ dη, and N = N₁/x̄ gives

n(x,t) = (N₁/x̄²) ψ(η).   (10)

Write M_k = ∫ η^k ψ dη for the moments of ψ. The definitions of N and x̄ require M₀ = M₁ = 1.

On the left of Eq. (7), time enters through the prefactor x̄⁻² and through η, with ∂η/∂t = −(η/x̄) dx̄/dt. Therefore

∂n/∂t = −(N₁/x̄³) (dx̄/dt) (2ψ + ηψ′),

where ψ′ = dψ/dη. On the right put y = x̄ξ. The two distributions supply N₁²x̄⁻⁴, the element dy supplies x̄, and by Eq. (6) the kernel supplies Bx̄^h. The right side becomes B N₁² x̄^(h−3) C(η), with

C(η) = ½ ∫₀^η κ(ξ,η−ξ) ψ(ξ) ψ(η−ξ) dξ − ψ(η) ∫ κ(η,ξ) ψ(ξ) dξ.

Equating the two sides and dividing by B N₁² x̄^(h−3) gives

−[(dx̄/dt)/(B N₁ x̄^h)] (2ψ + ηψ′) = C(η).   (11)

Now integrate over η. Integration by parts gives ∫ ηψ′ dη = −M₀, so ∫ (2ψ + ηψ′) dη = 1. The rearrangement that led to Eq. (9) gives ∫ C dη = −α/2, where

α = ∫∫ κ(ξ,η) ψ(ξ) ψ(η) dξ dη.   (12)

The number α is positive because κ is positive, finite by P5, and independent of time because ψ is. The square bracket in Eq. (11) thus equals the constant α/2, and the problem separates into two equations:

dx̄/dt = (α/2) B N₁ x̄^h,   (13)

−(α/2) (2ψ + ηψ′) = C(η).   (14)

Equation (13) governs the growth, and Eq. (14) governs the shape. The shape equation contains D through κ and none of the quantities T, ρ, a and φ.

The signs and factors can be checked with the constant kernel κ = 1, for which α = 1. With ψ = e^(−η), the gain term of C is ½ηe^(−η) and the loss term is e^(−η). The left side of Eq. (14) is −½(2 − η)e^(−η), which equals their difference.

7. The growth law

Separate the variables in Eq. (13) and integrate from the initial mean size x̄₀. For h ≠ 1,

x̄^(1−h) = x̄₀^(1−h) + (1 − h)(α/2) B N₁ t.   (15)

For h > 1 the right side would reach zero at a finite time, and x̄ would diverge there. For h = 1, Eq. (13) would give exponential growth. Growth as a power of t therefore requires h < 1, which by Eq. (6) means D > 4/3. The whole range (1) satisfies this condition.

Solving Eq. (15) for x̄ and multiplying by v₁ gives

v̄(t) = v̄₀ (1 + t/τ)^z,   τ = 2z x̄₀^(1/z)/(α B N₁),   (16)

where v̄₀ = v₁x̄₀ and the growth exponent is

z = 1/(1 − h) = 1/(3/2 − 2/D) = 2D/(3D − 4).   (17)

The slope on doubly logarithmic axes is

d ln v̄/d ln t = z t/(t + τ).   (18)

It is z/2 at t = τ and tends to z for t ≫ τ. In that limit the initial size drops out of Eq. (15), leaving

v̄ ≈ v₁ [α B N₁ t/(2z)]^z ∝ t^[1/(3/2 − 2/D)].   (19)

This is the required result, valid under P1 to P5 for 2 ≤ D ≤ 3. The shape function enters the prefactor through α and has no influence on the exponent. For compact spheres, D = 3, the degree is h = 1/6 and

v̄ ∝ t^(6/5).

8. Consequences

(a) From Eq. (17), dz/dD = −8/(3D − 4)², which is negative. More open aggregates have the larger exponent, and z rises from 6/5 at D = 3 to 2 at D = 2.

(b) The concentration is N = N₁/x̄, so N ∝ t^(−z) at late times. By Eq. (16) it falls to half its initial value at the time

t½ = τ (2^(1/z) − 1).   (20)

(c) The collision radius of an aggregate of mean size is r̄ = a x̄^(1/D). At late times it grows as t^(z/D), with z/D = 2/(3D − 4).

(d) Equation (5) and N₁ = φ/v₁ give B N₁ ∝ φ (T/ρ)^(1/2) a^(−5/2). Equation (19) then becomes

v̄ ∝ a^(3 − 5z/2) (T/ρ)^(z/2) (φt)^z.

For D = 3 the exponent of a is zero, so the size of compact spheres does not depend on the unit in which their volume is counted. For D < 3 it is negative: at equal φ and t, smaller primary units give a larger mean solid volume.

9. A closure for the prefactor

An absolute time scale requires a value of α. For this purpose we add one premise.

P6. In the moment relations of Eq. (14) of order 0, 1 and 2, ψ is replaced by a lognormal function.

To obtain these relations, multiply Eq. (14) by η^k and integrate. Integration by parts gives ∫ η^k (2ψ + ηψ′) dη = (1 − k)M_k, and the right side is rearranged as in Eq. (8). Hence

(k − 1) α M_k = ∫∫ [(ξ+η)^k − ξ^k − η^k] κ ψ(ξ) ψ(η) dξ dη.

The case k = 0 repeats Eq. (12), and for k = 1 both sides vanish. The case k = 2 gives

α M₂ = 2J,   J = ∫∫ ξη κ ψ(ξ) ψ(η) dξ dη.   (21)

Let ln η be Gaussian with variance s² and mean −s²/2. Then M_k = exp[k(k − 1)s²/2], so that M₀ = M₁ = 1 and M₂ = exp(s²).

Introduce S = ln(ξη) and u = ln(ξ/η). Taking the factor (ξη)^(1/D) out of the first factor of Eq. (4) and (ξη)^(−1/4) out of the second gives

κ = exp(hS/2) H(u),   H(u) = 4 cosh²[u/(2D)] [2 cosh(u/2)]^(1/2).

S and u are the sum and the difference of two independent Gaussian variables of equal variance. They are jointly Gaussian with zero covariance, and hence independent. Each has the variance 2s², and their means are −s² and 0. For any number q it follows that ⟨exp(qS)⟩ = exp[q(q − 1)s²]. Both double integrals now factorise, with q = h/2 for α and q = h/2 + 1 for J:

α = G exp[h(h − 2)s²/4],   J = G exp[h(h + 2)s²/4],   (22)

G = (4πs²)^(−1/2) ∫ H(u) exp[−u²/(4s²)] du,   (23)

where u runs over the whole real axis. The ratio J/α equals exp(hs²), so Eq. (21) reads exp(s²) = 2 exp(hs²). Its solution is

s² = (ln 2)/(1 − h) = z ln 2.   (24)

Equations (22) to (24) fix α for a given D. Values of τ obtained from them rest on P6, whereas Eq. (17) does not.

10. Numerical illustration

Consider partly sintered titanium dioxide aggregates with D = 2.4 in the gas of an oxide deposition chamber. The temperature is T = 600 K, the solid volume fraction is φ = 10⁻⁸, and the initial mean size is x̄₀ = 10. The primary radius is assumed to be a = 5 nm, and the density of the units is assumed to be ρ = 4000 kg/m³. The sizes and times below are those of this model.

Exponents. Since D = 12/5, Eqs. (6) and (17) give

h = 5/6 − 1/2 = 1/3,   z = 1/(1 − 1/3) = 3/2.

At late times v̄ ∝ t^(3/2), N ∝ t^(−3/2) and r̄ ∝ t^(5/8).

Time scale. The primary volume is v₁ = 524 nm³, so N₁ = 1.91 × 10¹⁰ cm⁻³. Equation (5) gives B = 2.49 × 10⁻¹⁰ cm³/s. Equation (24) gives s² = 1.04, numerical integration of Eq. (23) gives G = 7.15, and Eq. (22) gives α = 6.19. From Eqs. (16) and (20),

τ = 0.473 s,   t½ = 0.278 s.

Growth. Equations (16) and (18) give the following values.

t = 0: x̄ = 10, r̄ = 13.1 nm, N = 1.91 × 10⁹ cm⁻³, slope 0

t = 1 s: x̄ = 55.0, r̄ = 26.5 nm, N = 3.47 × 10⁸ cm⁻³, slope 1.02

t = 5 s: x̄ = 394, r̄ = 60.3 nm, N = 4.85 × 10⁷ cm⁻³, slope 1.37

t = 20 s: x̄ = 2850, r̄ = 138 nm, N = 6.70 × 10⁶ cm⁻³, slope 1.47

Check of P3 and P4 for the mean size. Let the gas have the pressure p = 100 Pa and the molecular mass m_g = 28 amu, with an assumed hard-sphere diameter d = 0.4 nm. Its mean free path is k_BT/(√2 πd²p) = 117 μm, which is 847 times the largest r̄ in the list.

For the drag we assume Epstein's law for a specularly reflecting sphere of radius r̄ much smaller than the mean free path. The friction coefficient is then ζ = (4π/3) r̄² p [8m_g/(πk_BT)]^(1/2). An aggregate of mass m = ρv₁x̄ keeps its velocity for a time t_v = m/ζ and over a length ℓ = t_v [8k_BT/(πm)]^(1/2). The ratio ℓ/(2r̄) varies as x̄^(1/2 − 3/D) and is smallest at the last time, where it is 43. The paths are thus straight on the scale of a collision.

The mean time between collisions of one aggregate is t_c = 1/(αBNx̄^h). The ratio t_v/t_c varies as x̄^(−1/2) and is largest at the start, where it is 4.9 × 10⁻⁴. The gas therefore restores the Maxwell distribution between collisions. The collision spheres of mean size fill the fraction φx̄^(3/D − 1) of space, which reaches 7.3 × 10⁻⁸ at the last time, so the population stays dilute.

Result. In 20 s the mean solid volume of the model aggregates grows by a factor of 285, to v̄ = 1.49 × 10⁶ nm³. The logarithmic slope has then reached 1.47, on its way to the limit z = 3/2 for D = 2.4, against the limit 6/5 for compact spheres.